# Why a Softer, Reactive Abrasive Can Polish Silica Faster: verification in Python

```python
# Result under test: below the yield load, oxide removal by a sliding abrasive
# is set by surface reaction, not by abrasive hardness. For a smooth sphere without
# adhesion, with bonding only inside the contact, at most one bond per oxide site
# per pass and abrasive sites always free, the reacted track width is
#   w = pi*a*(I1(kappa) - L1(kappa)),  kappa = 2*k*a/v,
# and the thickness rate is (P/F)*v*phi*sigma*Omega*w.
# a: Hertz contact radius, k: bond-formation rate, v: sliding speed,
# P: pad pressure, F: load per particle, phi: removal probability per bond,
# sigma: site density, Omega: volume per SiO2 unit, I1/L1: modified Bessel/Struve.
# Units: nm, nN, ns; hence stress in nN/nm^2 = GPa and speed in nm/ns = m/s.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import iv, modstruve

R, F, v = 50.0, 20.0, 1.0
P = 30e-6                       # 30 kPa expressed in GPa
nu = 0.2
E_oxide, E_soft, E_hard = 70.0, 200.0, 400.0
H_oxide, H_soft, H_hard = 9.0, 6.0, 20.0
hardness_over_yield = 2.0
k_soft, k_hard = 0.5, 0.01      # per ns
sigma, Omega, phi = 5.0, 0.045, 0.01
F_heavy = 3000.0
NM_PER_NS_TO_NM_PER_MIN = 60e9


def reduced_modulus(E_abrasive):
    return 1 / ((1 - nu**2) / E_oxide + (1 - nu**2) / E_abrasive)


def hertz(load, Es):
    a = (3 * load * R / (4 * Es)) ** (1 / 3)
    return a, 3 * load / (2 * np.pi * a**2)


def axis_mises(zeta):
    return (1.5 / (1 + zeta**2)
            - (1 + nu) * (1 - zeta * np.arctan(1 / zeta)))


def yield_load(Y, Es, c):
    return np.pi**3 * R**2 * (Y / c)**3 / (6 * Es**2)


def reacted_width(a, k, speed):
    kappa = 2 * k * a / speed
    return np.pi * a * (iv(1, kappa) - modstruve(1, kappa))


def width_from_definition(a, k, speed):
    # y = a*sin(t) removes the square-root endpoint behaviour
    def integrand(t):
        dwell = 2 * a * np.cos(t) / speed
        return -np.expm1(-k * dwell) * a * np.cos(t)
    return quad(integrand, -np.pi / 2, np.pi / 2, epsabs=1e-12)[0]


def groove(load):
    b = np.sqrt(2 * load / (np.pi * H_oxide))
    area = R**2 * np.arcsin(b / R) - b * np.sqrt(R**2 - b**2)
    return b, area


def thickness_rate(section):
    return P / F * v * section * NM_PER_NS_TO_NM_PER_MIN


Es_soft, Es_hard = reduced_modulus(E_soft), reduced_modulus(E_hard)
a_soft, p_soft = hertz(F, Es_soft)
a_hard, p_hard = hertz(F, Es_hard)

# Hertz law: integrate the half-space point-load displacement over the pressure.
nodes, weights = np.polynomial.legendre.leggauss(60)
t, wt = (nodes + 1) / 2, weights / 2
angles = np.arange(256) * 2 * np.pi / 256
for a, p0, Es in ((a_soft, p_soft, Es_soft), (a_hard, p_hard, Es_hard)):
    for x in (0.0, 0.5 * a, 0.9 * a):
        root = np.sqrt(a**2 - (x * np.sin(angles))**2)
        s1 = (root - x * np.cos(angles))[:, None]
        s2 = (root + x * np.cos(angles))[:, None]
        s = s1 * (1 - t**2)
        pressure = p0 / a * np.sqrt((s1 - s) * (s + s2))
        inner = np.sum(pressure * 2 * s1 * t * wt, axis=1)
        displacement = np.mean(inner) * 2 * np.pi / (np.pi * Es)
        assert np.isclose(displacement, a**2 / R - x**2 / (2 * R), rtol=1e-5)
    total = quad(lambda r: 2 * np.pi * r * p0 * np.sqrt(1 - (r / a)**2), 0, a)[0]
    assert np.isclose(total, F, rtol=1e-7)

# Largest von Mises stress: axis formula against the superposed full field.
best = minimize_scalar(lambda z: -axis_mises(z), bounds=(0.1, 1.5),
                       method="bounded")
c_yield, depth_yield = -best.fun, best.x
radial = np.sin(np.pi * t / 2)
radial_weight = wt * np.pi / 2 * np.cos(np.pi * t / 2)
phi_s = np.arange(128) * 2 * np.pi / 128
sx = radial[:, None] * np.cos(phi_s)
sy = radial[:, None] * np.sin(phi_s)
point_load = (np.sqrt(1 - radial**2) * radial * radial_weight)[:, None]
point_load = point_load * np.ones(128) * 2 * np.pi / 128


def field_mises(x, z):
    dx, dy = x - sx, -sy
    r2 = dx**2 + dy**2 + 1e-24
    r, rho = np.sqrt(r2), np.sqrt(r2 + z**2)
    q = point_load / (2 * np.pi)
    common = 1 / (rho * (rho + z))
    srr = q * ((1 - 2 * nu) * common - 3 * r2 * z / rho**5)
    stt = q * (1 - 2 * nu) * (z / rho**3 - common)
    szz = np.sum(-3 * q * z**3 / rho**5)
    sxz = np.sum(-3 * q * dx * z**2 / rho**5)
    cc, ss = dx**2 / r2, dy**2 / r2
    sxx = np.sum(srr * cc + stt * ss)
    syy = np.sum(srr * ss + stt * cc)
    return np.sqrt(0.5 * ((sxx - syy)**2 + (syy - szz)**2
                          + (szz - sxx)**2) + 3 * sxz**2)


for z in (0.2, depth_yield, 1.0):
    assert np.isclose(field_mises(0.0, z), axis_mises(z), rtol=1e-3)
off_axis_max = max(field_mises(x, z) for x in np.linspace(0.1, 1.4, 14)
                   for z in np.linspace(0.1, 1.5, 15))
assert off_axis_max < c_yield

Y_oxide, Y_soft, Y_hard = (H / hardness_over_yield
                           for H in (H_oxide, H_soft, H_hard))
F_yield_oxide = yield_load(Y_oxide, Es_hard, c_yield)
F_yield_soft = yield_load(Y_soft, Es_soft, c_yield)
for load, Es, Y in ((F_yield_oxide, Es_hard, Y_oxide),
                    (F_yield_soft, Es_soft, Y_soft)):
    assert np.isclose(c_yield * hertz(load, Es)[1], Y, rtol=1e-10)
assert c_yield * p_soft < min(Y_soft, Y_oxide)
assert c_yield * p_hard < min(Y_hard, Y_oxide)

# Groove in the fully plastic limit: pressure H_oxide on the front half of the cap
# carries the load; if all displaced oxide detaches, the removed section is the area
# of the sphere profile below the surface. At F_heavy the contact is past first yield
# but only partly plastic, so the section is likely an overestimate.
b_light, S_light = groove(F)
b_heavy, S_heavy = groove(F_heavy)
for load, b, area in ((F, b_light, S_light), (F_heavy, b_heavy, S_heavy)):
    lift = quad(lambda th: np.pi * H_oxide * R**2 * np.sin(th) * np.cos(th),
                0, np.arcsin(b / R))[0]
    profile = quad(lambda y: np.sqrt(R**2 - y**2) - np.sqrt(R**2 - b**2),
                   -b, b)[0]
    assert np.isclose(lift, load, rtol=1e-8)
    assert np.isclose(profile, area, rtol=1e-6)
    assert np.isclose(area, 2 * b**3 / (3 * R), rtol=0.05)

# Reacted width: closed form against quadrature and random bonding events.
w_soft = reacted_width(a_soft, k_soft, v)
w_hard = reacted_width(a_hard, k_hard, v)
w_swap = reacted_width(a_hard, k_soft, v)
for a, k, w in ((a_soft, k_soft, w_soft), (a_hard, k_hard, w_hard),
                (a_hard, k_soft, w_swap)):
    assert np.isclose(w, width_from_definition(a, k, v), rtol=1e-8)
rng = np.random.default_rng(7)
samples = 400000
offset = rng.uniform(-a_soft, a_soft, samples)
waiting = rng.exponential(1 / k_soft, samples)
fraction = np.mean(waiting < 2 * np.sqrt(a_soft**2 - offset**2) / v)
w_random = 2 * a_soft * fraction
random_error = 2 * a_soft * np.sqrt(fraction * (1 - fraction) / samples)
assert abs(w_random - w_soft) < 5 * random_error


def speed_exponent(kappa):
    k = kappa * v / (2 * a_soft)
    up, down = 1.01 * v, v / 1.01
    high = up * width_from_definition(a_soft, k, up)
    low = down * width_from_definition(a_soft, k, down)
    return np.log(high / low) / np.log(up / down)


kappa_soft = 2 * k_soft * a_soft / v
exponent_slow, exponent_fast = speed_exponent(0.01), speed_exponent(20.0)
exponent_soft = speed_exponent(kappa_soft)
assert abs(exponent_slow) < 0.01 and abs(exponent_fast - 1) < 0.01
k_tiny = 1e-4
assert np.isclose(width_from_definition(a_soft, k_tiny, v),
                  np.pi * k_tiny * a_soft**2 / v, rtol=1e-3)
assert np.isclose(width_from_definition(a_soft, 20.0, v), 2 * a_soft, rtol=1e-3)

layer = phi * sigma * Omega
rate_soft, rate_hard, rate_swap = (thickness_rate(layer * w)
                                   for w in (w_soft, w_hard, w_swap))
rate_indent = thickness_rate(S_light)
reactive_ceiling = layer * 2 * R
assert H_soft < H_oxide < H_hard and rate_soft > rate_hard
assert abs(rate_soft / rate_swap - 1) < 0.2
assert F_heavy > F_yield_oxide and S_heavy > reactive_ceiling

print(f"Particle radius R = {R:.0f} nm; load F = {F:.0f} nN")
print(f"Sliding speed v = {v:.1f} m/s; pad pressure P = {P*1e6:.0f} kPa")
print(f"Poisson ratio, all bodies = {nu:.1f}")
print(f"Young modulus oxide, soft, hard = {E_oxide:.0f}, {E_soft:.0f}, {E_hard:.0f} GPa")
print(f"Hardness oxide, soft, hard = {H_oxide:.0f}, {H_soft:.0f}, {H_hard:.0f} GPa")
print(f"Yield stress oxide, soft, hard = {Y_oxide:.1f}, {Y_soft:.1f}, {Y_hard:.1f} GPa")
print(f"Bonding rate k soft, hard = {k_soft:.2f}, {k_hard:.2f} per ns")
print(f"Site density = {sigma:.1f} per nm^2; unit volume = {Omega:.3f} nm^3")
print(f"Removal probability per bond phi = {phi:.2f}")
print(f"Active particles per area P/F = {P/F*1e6:.2f} per um^2")
print(f"Reduced modulus soft, hard = {Es_soft:.2f}, {Es_hard:.2f} GPa")
print(f"Contact radius soft, hard = {a_soft:.3f}, {a_hard:.3f} nm")
print(f"Peak pressure soft, hard = {p_soft:.3f}, {p_hard:.3f} GPa")
print(f"Yield factor c = {c_yield:.4f} at depth z/a = {depth_yield:.3f}")
print(f"Largest sampled off-axis stress / p0 = {off_axis_max:.4f}")
print(f"Peak von Mises soft, hard = {c_yield*p_soft:.3f}, {c_yield*p_hard:.3f} GPa")
print(f"Load to yield oxide under hard abrasive = {F_yield_oxide:.0f} nN")
print(f"That yield load / working load = {F_yield_oxide/F:.1f}")
print(f"Load to yield soft abrasive = {F_yield_soft:.0f} nN")
print(f"Central dwell time, soft = {2*a_soft/v:.3f} ns")
print(f"kappa soft, hard = {kappa_soft:.3f}, {2*k_hard*a_hard/v:.4f}")
print(f"Reacted width soft, hard = {w_soft:.4f}, {w_hard:.4f} nm")
print(f"Random-event width, soft = {w_random:.4f} +/- {random_error:.4f} nm")
print(f"Removed section soft, hard = {layer*w_soft:.6f}, {layer*w_hard:.6f} nm^2")
print(f"Removal rate, soft reactive = {rate_soft:.1f} nm/min")
print(f"Removal rate, hard weakly reactive = {rate_hard:.2f} nm/min")
print(f"Rate ratio soft/hard = {rate_soft/rate_hard:.1f}")
print(f"Rate, hard abrasive given soft k = {rate_swap:.1f} nm/min")
print(f"Rate ratio soft/hard at equal k = {rate_soft/rate_swap:.3f}")
print(f"Mean time between passes, soft = {F/(P*v*2*a_soft)*1e-6:.3f} ms")
print(f"Speed exponent at kappa 0.01 = {exponent_slow:.4f}")
print(f"Speed exponent at kappa 20 = {exponent_fast:.4f}")
print(f"Speed exponent, soft example = {exponent_soft:.3f}")
print(f"Invalid light-load groove: half-width = {b_light:.3f} nm")
print(f"Invalid light-load groove: section = {S_light:.5f} nm^2")
print(f"Invalid indentation rate at light load = {rate_indent:.0f} nm/min")
print(f"Heavy load = {F_heavy:.0f} nN; groove half-width = {b_heavy:.2f} nm")
print(f"Heavy-load groove section = {S_heavy:.2f} nm^2")
print(f"Reactive section ceiling = {reactive_ceiling:.4f} nm^2")
print("all tests passed")
```

It prints:

```
Particle radius R = 50 nm; load F = 20 nN
Sliding speed v = 1.0 m/s; pad pressure P = 30 kPa
Poisson ratio, all bodies = 0.2
Young modulus oxide, soft, hard = 70, 200, 400 GPa
Hardness oxide, soft, hard = 9, 6, 20 GPa
Yield stress oxide, soft, hard = 4.5, 3.0, 10.0 GPa
Bonding rate k soft, hard = 0.50, 0.01 per ns
Site density = 5.0 per nm^2; unit volume = 0.045 nm^3
Removal probability per bond phi = 0.01
Active particles per area P/F = 1.50 per um^2
Reduced modulus soft, hard = 54.01, 62.06 GPa
Contact radius soft, hard = 2.404, 2.295 nm
Peak pressure soft, hard = 1.653, 1.813 GPa
Yield factor c = 0.6673 at depth z/a = 0.448
Largest sampled off-axis stress / p0 = 0.6622
Peak von Mises soft, hard = 1.103, 1.210 GPa
Load to yield oxide under hard abrasive = 1029 nN
That yield load / working load = 51.4
Load to yield soft abrasive = 402 nN
Central dwell time, soft = 4.807 ns
kappa soft, hard = 2.404, 0.0459
Reacted width soft, hard = 3.9414, 0.1623 nm
Random-event width, soft = 3.9418 +/- 0.0029 nm
Removed section soft, hard = 0.008868, 0.000365 nm^2
Removal rate, soft reactive = 798.1 nm/min
Removal rate, hard weakly reactive = 32.86 nm/min
Rate ratio soft/hard = 24.3
Rate, hard abrasive given soft k = 750.1 nm/min
Rate ratio soft/hard at equal k = 1.064
Mean time between passes, soft = 0.139 ms
Speed exponent at kappa 0.01 = 0.0042
Speed exponent at kappa 20 = 0.9949
Speed exponent, soft example = 0.668
Invalid light-load groove: half-width = 1.189 nm
Invalid light-load groove: section = 0.02244 nm^2
Invalid indentation rate at light load = 2020 nm/min
Heavy load = 3000 nN; groove half-width = 14.57 nm
Heavy-load groove section = 42.32 nm^2
Reactive section ceiling = 0.2250 nm^2
all tests passed
```
